# Equilibrium Nitrogen Ratio on Hexagonal and Quasicubic Carbon Sites in 4H-SiC: a program that tests the result

```python
"""
Equilibrium ratio R = N_h/N_k of nitrogen on hexagonal (h) and quasicubic (k)
carbon sites in 4H-SiC. Result under test, for dilute donors:
    R = (M_h/M_k) exp(-dF/kT) (1 + a_h)/(1 + a_k)
    a_s = g exp((E_F - E_c + I_s)/kT)
M_s: number of sites; dF = F_h - F_k: formation free-energy difference of the
ionized donors; I_s: ionization energy; g: degeneracy of the neutral donor;
E_F: Fermi level; E_c: conduction-band edge, taken as the zero of energy.
Energies are in eV, temperatures in K, concentrations in cm^-3.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, gammaln

K_B = const.k / const.e

# Rough typical material values and chosen model parameters
T_GROWTH = 1900.0
N_TOTAL = 1e18
STATIC_DIFF = 0.060               # chosen static energy difference, h minus k
MODE = {"h": 0.070, "k": 0.072}   # chosen local-mode quanta, three per site
ION = {"h": 0.05, "k": 0.10}      # rough ionization energies
LATTICE_A, LATTICE_C = 0.308, 1.008   # nm
GAP_HOT = 2.5                     # rough gap at the growth temperature
MASS_E, VALLEYS, MASS_H = 0.37, 3, 1.0
EPS_R = 10.0
kT = K_B * T_GROWTH


def count_carbon_sites(stacking):
    """Return (hexagonal, cubic) carbon counts from explicit positions."""
    a = np.sqrt(8 / 3)            # ideal lattice, bond length = 1
    shift = np.array([a / 2, a / (2 * np.sqrt(3))])
    lateral = [("ABC".index(letter)) * shift for letter in stacking]
    period = len(stacking)
    silicon = []
    for layer in range(-period, 2 * period):
        for i, j in itertools.product(range(-3, 4), repeat=2):
            xy = lateral[layer % period] + np.array(
                [a * (i + j / 2), a * np.sqrt(3) / 2 * j])
            silicon.append([xy[0], xy[1], 4 * layer / 3])
    silicon = np.array(silicon)
    hexagonal = 0
    for layer in range(period):
        carbon = np.array([*lateral[layer], 4 * layer / 3 + 1])
        distance = np.linalg.norm(silicon - carbon, axis=1)
        assert np.sum(abs(distance - 1) < 1e-6) == 4
        hexagonal += int(np.sum(abs(distance - 5 / 3) < 1e-6))
    return hexagonal, period - hexagonal


def delta_free_energy(temperature):
    """Ionized-donor free-energy difference from the closed formula."""
    t = K_B * temperature
    return STATIC_DIFF + 3 * t * np.log(
        np.sinh(MODE["h"] / (2 * t)) / np.sinh(MODE["k"] / (2 * t)))


def oscillator_from_levels(quantum, t):
    """Free and internal energy of one oscillator by summing its levels."""
    levels = quantum * (np.arange(4000) + 0.5)
    weights = np.exp(-levels / t)
    z = weights.sum()
    return -t * np.log(z), (levels * weights).sum() / z


def canonical_ratio(m_h, m_k, n, dF):
    """Exact mean N_h / mean N_k for n donors in a closed crystal."""
    n_h = np.arange(max(0, n - m_k), min(n, m_h) + 1)

    def log_binomial(m, r):
        return gammaln(m + 1) - gammaln(r + 1) - gammaln(m - r + 1)
    logs = log_binomial(m_h, n_h) + log_binomial(m_k, n - n_h) - n_h * dF / kT
    p = np.exp(logs - logs.max())
    mean_h = (n_h * p).sum() / p.sum()
    return mean_h / (n - mean_h)


def enumerate_open_crystal(mu_n, mu_e, dF):
    """Mean total and neutral donors per kind of site, from all microstates."""
    kinds = ["h", "h", "k", "k", "k"]
    carbon_energy, mu_c = -9.0, -8.5
    donor_energy = {"h": -7.0 + dF, "k": -7.0}
    z = 0.0
    total = {"h": 0.0, "k": 0.0}
    neutral = {"h": 0.0, "k": 0.0}
    # site states: 0 carbon, 1 ionized N, 2 and 3 neutral N with spin up, down
    for states in itertools.product(range(4), repeat=len(kinds)):
        energy = 0.0
        for kind, state in zip(kinds, states):
            if state == 0:
                energy += carbon_energy - mu_c
            elif state == 1:
                energy += donor_energy[kind] - mu_n + mu_e
            else:
                energy += donor_energy[kind] - ION[kind] - mu_n
        weight = np.exp(-energy / kT)
        z += weight
        for kind, state in zip(kinds, states):
            total[kind] += weight * (state > 0)
            neutral[kind] += weight * (state > 1)
    return ({s: total[s] / z for s in total},
            {s: neutral[s] / z for s in neutral})


def neutral_weight(kind, fermi, g):
    return g * np.exp((fermi + ION[kind]) / kT)


def electron_density(fermi):
    """Conduction electrons from the parabolic density of states."""
    prefactor = VALLEYS * (2 * MASS_E * const.m_e * kT * const.e) ** 1.5
    prefactor /= 2 * np.pi ** 2 * const.hbar ** 3
    integral = quad(lambda x: np.sqrt(x) * expit(fermi / kT - x), 0, 60,
                    limit=200)[0]
    return prefactor * integral * 1e-6


def band_density(mass, valleys):
    """Effective density of band states at the growth temperature."""
    return valleys * 2e-6 * (mass * const.m_e * kT * const.e
                             / (2 * np.pi * const.hbar ** 2)) ** 1.5


def growth_state(n_donors, g, ratio_plus):
    """Solve charge neutrality; return Fermi level, R, a_h, a_k, n and p."""
    def parts(fermi):
        a_h = neutral_weight("h", fermi, g)
        a_k = neutral_weight("k", fermi, g)
        ratio = ratio_plus * (1 + a_h) / (1 + a_k)
        n_h = n_donors * ratio / (1 + ratio)
        ionized = n_h / (1 + a_h) + (n_donors - n_h) / (1 + a_k)
        holes = band_density(MASS_H, 1) * np.exp(-(GAP_HOT + fermi) / kT)
        return ratio, a_h, a_k, electron_density(fermi), holes, ionized

    def imbalance(fermi):
        values = parts(fermi)
        return (values[3] - values[4] - values[5]) / n_donors
    fermi = brentq(imbalance, -1.5, 0.5, xtol=1e-12)
    return (fermi,) + parts(fermi)[:5]


# Site counting, with 6H as a contrasting polytype
sites_4h = count_carbon_sites("ABCB")
sites_6h = count_carbon_sites("ABCACB")
assert sites_4h == (2, 2) and sites_6h == (2, 4)

# Vibrational free energy and temperature slope against sums over levels
dF = delta_free_energy(T_GROWTH)
free_h, inner_h = oscillator_from_levels(MODE["h"], kT)
free_k, inner_k = oscillator_from_levels(MODE["k"], kT)
assert abs(dF - (STATIC_DIFF + 3 * (free_h - free_k))) < 1e-10
dU = STATIC_DIFF + 3 * (inner_h - inner_k)
classical_vib = 3 * kT * np.log(MODE["h"] / MODE["k"])
assert abs(classical_vib - (dF - STATIC_DIFF)) < 0.03 * abs(classical_vib)


def log_ratio(beta):
    return -beta * delta_free_energy(1 / (beta * K_B))


step = 1e-3 / kT
slope = (log_ratio(1 / kT + step) - log_ratio(1 / kT - step)) / (2 * step)
assert abs(slope + dU) < 1e-6
assert abs(slope + dF) > 0.005    # the slope is not the free energy

# Closed crystal: dilute law, then the law with site exclusion
R_plus = np.exp(-dF / kT)
dilute_exact = canonical_ratio(20000, 20000, 20, dF)
assert abs(dilute_exact / R_plus - 1) < 1e-3
unequal_exact = canonical_ratio(10000, 20000, 15, dF)
assert abs(unequal_exact / (0.5 * R_plus) - 1) < 1e-3
M_BIG, N_BIG = 20000, 16000
dense_exact = canonical_ratio(M_BIG, M_BIG, N_BIG, dF)


def odds_balance(x_h):
    x_k = N_BIG / M_BIG - x_h
    return x_h * (1 - x_k) - R_plus * x_k * (1 - x_h)


x_h_dense = brentq(odds_balance, 0.0, N_BIG / M_BIG)
dense_formula = x_h_dense / (N_BIG / M_BIG - x_h_dense)
assert abs(dense_exact / dense_formula - 1) < 1e-4
assert abs(dense_exact / R_plus - 1) > 0.05   # the dilute law fails here

# Open crystal with charge states: dilute and concentrated cases
mu_e = -0.3
charge_factor = ((1 + neutral_weight("h", mu_e, 2))
                 / (1 + neutral_weight("k", mu_e, 2)))
total, neutral = enumerate_open_crystal(-9.3, mu_e, dF)
assert abs(total["h"] / total["k"]
           / (2 / 3 * R_plus * charge_factor) - 1) < 1e-5
dF_neutral = dF + ION["k"] - ION["h"]
R_neutral = np.exp(-dF_neutral / kT)
assert abs(neutral["h"] / neutral["k"] / (2 / 3 * R_neutral) - 1) < 1e-5
total, neutral = enumerate_open_crystal(-6.9, mu_e, dF)
filled_h, filled_k = total["h"] / 2, total["k"] / 3
odds_ratio = filled_h / (1 - filled_h) / (filled_k / (1 - filled_k))
assert abs(odds_ratio / (R_plus * charge_factor) - 1) < 1e-9

# Worked example with charge neutrality at growth
fermi, R_full, a_h, a_k, electrons, holes = growth_state(N_TOTAL, 2, R_plus)
N_c = band_density(MASS_E, VALLEYS)
a_h_estimate = 2 * N_TOTAL / N_c * np.exp(ION["h"] / kT)
a_k_estimate = 2 * N_TOTAL / N_c * np.exp(ION["k"] / kT)
assert abs(a_h_estimate / a_h - 1) < 0.05   # estimate neglects holes, neutrals
assert abs(a_k_estimate / a_k - 1) < 0.05
N_h = N_TOTAL * R_full / (1 + R_full)
N_k = N_TOTAL - N_h

# Sizes of neglected effects
cell_volume = np.sqrt(3) / 2 * LATTICE_A ** 2 * LATTICE_C * 1e-21
site_density = sites_4h[0] / cell_volume
exclusion = (1 - N_h / site_density) / (1 - N_k / site_density) - 1
spacing = (3 / (4 * np.pi * N_TOTAL)) ** (1 / 3) * 1e7
coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R * spacing * 1e-9)
layer_step = LATTICE_C / 4
coulomb_shift = coulomb * (1 - spacing / (spacing + layer_step))
ATTEMPT_RATE, HOLD_TIME, F_ERROR = 1e13, 3600.0, 0.03

print(f"Carbon sites per 4H cell, h and k: {sites_4h[0]}, {sites_4h[1]}")
print(f"Carbon sites per 6H cell, h and k: {sites_6h[0]}, {sites_6h[1]}")
print(f"Growth temperature: {T_GROWTH:.0f} K; kT = {kT:.4f} eV")
print(f"Total nitrogen: {N_TOTAL:.1e} cm^-3")
print(f"Static energy difference, h minus k: {STATIC_DIFF:.3f} eV")
print(f"Local-mode quanta, h and k: {MODE['h']:.3f}, {MODE['k']:.3f} eV")
print(f"Ionization energies, h and k: {ION['h']:.2f}, {ION['k']:.2f} eV")
print(f"Vibrational part of dF: {dF - STATIC_DIFF:.5f} eV")
print(f"Its high-temperature form: {classical_vib:.5f} eV")
print(f"Free-energy difference dF: {dF:.5f} eV")
print(f"Internal-energy difference dU: {dU:.5f} eV")
print(f"Slope d ln R/d(1/kT), all donors ionized: {slope:.5f} eV")
print(f"Ratio exp(-dF/kT), all donors ionized: {R_plus:.4f}")
print(f"Exact closed crystal, 20 N on 2 x 20000 sites: {dilute_exact:.4f}")
print(f"Exact closed crystal, 16000 N on same sites: {dense_exact:.4f}")
print(f"Site-exclusion law for 16000 N: {dense_formula:.4f}")
print(f"Electron mass per valley: {MASS_E:.2f} m_e; valleys: {VALLEYS}")
print(f"Hole mass: {MASS_H:.1f} m_e; hot band gap: {GAP_HOT:.1f} eV")
print(f"Effective conduction-band density N_c: {N_c:.3e} cm^-3")
print(f"Fermi level relative to band edge: {fermi:.4f} eV")
print(f"Electrons and holes: {electrons:.3e}, {holes:.3e} cm^-3")
print(f"Neutral weights a_h, a_k (g = 2): {a_h:.5f}, {a_k:.5f}")
print(f"Estimated a_h, a_k: {a_h_estimate:.5f}, {a_k_estimate:.5f}")
print(f"Ratio R with neutral donors: {R_full:.4f}")
print(f"N_h and N_k: {N_h:.3e}, {N_k:.3e} cm^-3")
print(f"Fraction on h sites: {100 * N_h / N_TOTAL:.2f} %")
for temperature in (300.0, 1500.0, 1900.0, 2500.0):
    diff = delta_free_energy(temperature)
    ratio = np.exp(-diff / (K_B * temperature))
    print(f"Exchange at {temperature:.0f} K: dF = {diff:.5f} eV, "
          f"ionized ratio = {ratio:.4f}")
for donors, g in ((1e18, 2), (1e18, 6), (1e19, 2), (1e19, 6)):
    change = growth_state(donors, g, R_plus)[1] / R_plus - 1
    print(f"Neutral-donor change of R, N = {donors:.0e} cm^-3, g = {g}: "
          f"{100 * change:.2f} %")
print(f"Lattice constants a, c: {LATTICE_A:.3f}, {LATTICE_C:.3f} nm")
print(f"Density of each kind of carbon site: {site_density:.3e} cm^-3")
print(f"Site-exclusion change of R: {100 * exclusion:.1e} %")
print(f"Donor spacing radius: {spacing:.2f} nm; permittivity: {EPS_R:.0f}")
print(f"Coulomb energy at that radius: {1000 * coulomb:.2f} meV")
print(f"Its change over one layer, {layer_step:.3f} nm: "
      f"{1000 * coulomb_shift:.2f} meV")
print(f"Change of R if this shift always favored h: {100 * np.expm1(coulomb_shift / kT):.2f} %")
print(f"Change of R if dF is {F_ERROR:.2f} eV too high: "
      f"{100 * np.expm1(-F_ERROR / kT):.1f} %")
print(f"Neutral-state difference: {dF_neutral:.5f} eV")
print(f"Ratio if it is used by mistake: {R_neutral:.4f}")
print(f"Attempt rate: {ATTEMPT_RATE:.0e} s^-1; time: {HOLD_TIME:.0f} s")
for temperature in (300.0, 1900.0):
    barrier = K_B * temperature * np.log(ATTEMPT_RATE * HOLD_TIME)
    print(f"Highest barrier for one hop at {temperature:.0f} K: "
          f"{barrier:.2f} eV")
print("OK")
```

Output:

```
Carbon sites per 4H cell, h and k: 2, 2
Carbon sites per 6H cell, h and k: 2, 4
Growth temperature: 1900 K; kT = 0.1637 eV
Total nitrogen: 1.0e+18 cm^-3
Static energy difference, h minus k: 0.060 eV
Local-mode quanta, h and k: 0.070, 0.072 eV
Ionization energies, h and k: 0.05, 0.10 eV
Vibrational part of dF: -0.01405 eV
Its high-temperature form: -0.01384 eV
Free-energy difference dF: 0.04595 eV
Internal-energy difference dU: 0.05957 eV
Slope d ln R/d(1/kT), all donors ionized: -0.05957 eV
Ratio exp(-dF/kT), all donors ionized: 0.7553
Exact closed crystal, 20 N on 2 x 20000 sites: 0.7554
Exact closed crystal, 16000 N on same sites: 0.8450
Site-exclusion law for 16000 N: 0.8450
Electron mass per valley: 0.37 m_e; valleys: 3
Hole mass: 1.0 m_e; hot band gap: 2.5 eV
Effective conduction-band density N_c: 2.701e+20 cm^-3
Fermi level relative to band edge: -0.9144 eV
Electrons and holes: 1.013e+18, 2.489e+16 cm^-3
Neutral weights a_h, a_k (g = 2): 0.01019, 0.01383
Estimated a_h, a_k: 0.01005, 0.01364
Ratio R with neutral donors: 0.7526
N_h and N_k: 4.294e+17, 5.706e+17 cm^-3
Fraction on h sites: 42.94 %
Exchange at 300 K: dF = 0.05659 eV, ionized ratio = 0.1120
Exchange at 1500 K: dF = 0.04880 eV, ionized ratio = 0.6855
Exchange at 1900 K: dF = 0.04595 eV, ionized ratio = 0.7553
Exchange at 2500 K: dF = 0.04163 eV, ionized ratio = 0.8243
Neutral-donor change of R, N = 1e+18 cm^-3, g = 2: -0.36 %
Neutral-donor change of R, N = 1e+18 cm^-3, g = 6: -1.03 %
Neutral-donor change of R, N = 1e+19 cm^-3, g = 2: -2.91 %
Neutral-donor change of R, N = 1e+19 cm^-3, g = 6: -6.41 %
Lattice constants a, c: 0.308, 1.008 nm
Density of each kind of carbon site: 2.415e+22 cm^-3
Site-exclusion change of R: 5.8e-04 %
Donor spacing radius: 6.20 nm; permittivity: 10
Coulomb energy at that radius: 23.21 meV
Its change over one layer, 0.252 nm: 0.91 meV
Change of R if this shift always favored h: 0.55 %
Change of R if dF is 0.03 eV too high: -16.7 %
Neutral-state difference: 0.09595 eV
Ratio if it is used by mistake: 0.5565
Attempt rate: 1e+13 s^-1; time: 3600 s
Highest barrier for one hop at 300 K: 0.99 eV
Highest barrier for one hop at 1900 K: 6.24 eV
OK
```
